# Why Alloy and Phonon Scattering Remove the Auger Threshold in Wide Gaps: verification in Python

```python
# Auger recombination (eeh), R = C n^2 p, parabolic bands, Boltzmann carriers, Gaussian units.
# Under test: the direct coefficient is activated, Eth = a*Eg with a = me/(me+mh),
#  Cdir ~ (pi/2hbar)(g^2/3qth^2) a (2/sqrt(pi)) beta^1.5 sqrt(Eth) (1+a)^-3 exp(-beta Eth),
# while the second-order (Coulomb + scatterer) coefficient has a finite cold limit
#  C0 = (pi/2hbar) gf G (g/(K Eg))^2 (1/3)[B^2 + 4 b B/3 + (4/3) b^2 (2-c2)].
# Coulomb vertex w(q) = g e.q/q^2, g = 4 pi e^2 l/eps_inf, l^2 = hbar^2 EP/(2 m0 Eg^2).
# be, bh: scatterer amplitude on electron, hole; G: its strength; shw: phonon energy
# emitted (>0), absorbed (<0) or 0 (alloy); K, gf: final wave number, density of states
# per spin; b = be(1-shw/Eg), B = be + bh Eg/(mu(Eg-shw)+shw), mu = me/mh;
# c2 = <cos^2> between k1+kh and k2+kh. Units: eV, nm, s, masses in m0.
import numpy as np, bisect, itertools
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import quad

e2 = sc.e/(4*np.pi*sc.epsilon_0)*1e9
h2 = sc.hbar**2/sc.m_e/sc.e*1e18
hb = sc.hbar/sc.e; kB = sc.k/sc.e; cm6 = 1e-42
Eg0, me, mh, EP, einf, e0, hw = 3.0, 0.2, 1.5, 12.0, 5.0, 10.0, 0.09
x, Om, bea, bha, T0, dens = 0.15, 0.025, -2.0, -1.0, 300.0, 5e17
M = 2*me+mh; al = me/(me+mh); mu = me/mh; pref = np.pi/(2*hb)
rng = np.random.default_rng(7)
dot = lambda a, b: np.einsum('...i,...i->...', a, b)
ee = lambda k: h2*dot(k, k)/(2*me)
eh = lambda k: h2*dot(k, k)/(2*mh)
wv = lambda q: q/dot(q, q)[..., None]
ell = lambda Eg: np.sqrt(h2*EP/2)/Eg
gc = lambda Eg: 4*np.pi*e2*ell(Eg)/einf
gf = lambda k: me*k/(2*np.pi**2*h2)
Galloy = lambda Q2: x*(1-x)*Om
Gfro = lambda Q2: 2*np.pi*e2*hw*(1/einf-1/e0)/Q2
bose = lambda T: 1/np.expm1(hw/(kB*T))
Sfun = lambda D, X: (dot(D, D.conj())+dot(X, X.conj())-dot(D, X.conj())).real/3
N = 200000
Z = rng.standard_normal((3, N, 3)); nh = rng.standard_normal((N, 3))
nh /= np.sqrt(dot(nh, nh))[:, None]
def thermal(T, z=Z):
    return [z[i]*np.sqrt(m*kB*T/h2) for i, m in enumerate((me, me, mh))]
def dens4(k1, k2, kh, kf, shw):
    q = k1+kh; Q = kf-k2-q
    return (ee(kf)+shw-ee(k2+q), ee(k2)-ee(kf-q)-shw,
            ee(k1)-ee(k1+Q)-shw, eh(kh)-eh(kh+Q)-shw)
def amp(k1, k2, kh, kf, be, bh, shw, eta=0):
    a, b, c, d = [(t+1j*eta if eta else t) for t in dens4(k1, k2, kh, kf, shw)]
    return wv(k1+kh)*(be/a+be/b)[..., None]+wv(kf-k2)*(be/c+bh/d)[..., None]
def onshell(T, Eg, shw):
    k1, k2, kh = thermal(T); E = ee(k1)+ee(k2)+eh(kh)
    K = np.sqrt(2*me*(Eg+E-shw)/h2)
    return k1, k2, kh, K[:, None]*nh, E, K
def ind_mc(T, Eg, G, be, bh, shw, frac=0.9, eta=0):
    k1, k2, kh, kf, E, K = onshell(T, Eg, shw); Q = kf-k1-k2-kh
    S = Sfun(amp(k1, k2, kh, kf, be, bh, shw, eta), amp(k2, k1, kh, kf, be, bh, shw, eta))
    keep = E < frac*(al*Eg+min(0, shw))
    return pref*gc(Eg)**2*np.mean(np.where(keep, gf(K)*G(dot(Q, Q))*S, 0))*cm6
rho = 1-al; sig = np.sqrt(1-rho**2)
c2 = 1-2*sig**2/rho**2*(1-sig*np.arcsin(rho)/rho)
def cold(Eg, G, be, bh, shw):
    K = np.sqrt(2*me*(Eg-shw)/h2); b = be*(1-shw/Eg); B = be+bh*Eg/(mu*(Eg-shw)+shw)
    br = B*B+4*b*B/3+4*b*b*(2-c2)/3
    return pref*gf(K)*G(K*K)*(gc(Eg)/(K*Eg))**2*br/3*cm6, K, b, B, br
def dir_closed(T, Eg):
    be = 1/(kB*T); Et = al*Eg; q2 = ((me+mh)/M)**2*2*M*Et/h2
    return pref*gc(Eg)**2/(3*q2)*al*2/np.sqrt(np.pi)*be**1.5*np.sqrt(Et)*np.exp(-be*Et)/(1+al)**3*cm6
def dir_com(T, Eg):   # exact average in centre-of-mass and relative variables
    be = 1/(kB*T); ks = thermal(T/(1+al)); P = sum(ks); ms = (me, me, mh)
    ks = [k-m/M*P for k, m in zip(ks, ms)]
    EK = al*(Eg+ee(ks[0])+ee(ks[1])+eh(ks[2])); K = np.sqrt(2*M*EK/h2)[:, None]*nh
    k1, k2, kh = [k+m/M*K for k, m in zip(ks, ms)]
    wt = al*2/np.sqrt(np.pi)*be**1.5*np.sqrt(EK)*np.exp(-be*al*Eg)/(1+al)**3
    return pref*gc(Eg)**2*np.mean(wt*Sfun(wv(k1+kh), wv(k2+kh)))*cm6
def dir_lab(T, Eg):   # delta function solved for the component of k2 along k1+kh
    k1, k2, kh = thermal(T, rng.standard_normal((3, 1000000, 3)))
    q = k1+kh; qa = np.sqrt(dot(q, q)); u = q/qa[:, None]; s2 = me*kB*T/h2
    kp = (Eg+ee(k1)+eh(kh)-ee(q))*me/(h2*qa)
    k2 = k2+(kp-dot(k2, u))[:, None]*u
    wt = me/(h2*qa)*np.exp(-kp**2/(2*s2))/np.sqrt(2*np.pi*s2)
    return pref*gc(Eg)**2*np.mean(wt*Sfun(wv(q), wv(k2+kh)))*cm6

Eth = al*Eg0; K0 = np.sqrt(2*me*Eg0/h2)
# thresholds from the largest ratio (final energy)/(initial kinetic energy)
lam = eigh(np.ones((3, 3))/me, np.diag([1/me, 1/me, 1/mh]), eigvals_only=True)[-1]
assert abs(Eg0/(lam-1)/Eth-1) < 1e-10
lam = eigh(np.ones((3, 3))/mh, np.diag([1/mh, 1/mh, 1/me]), eigvals_only=True)[-1]
assert abs(Eg0/(lam-1)/((1-al)*Eg0)-1) < 1e-10
# interband overlap from two-band k.p diagonalization
Pk = np.sqrt(h2*EP/2)
vec = lambda k: np.linalg.eigh(np.array([[Eg0, Pk*k], [Pk*k, 0.0]]))[1]
ovl = lambda kc, kv: abs(vec(kv)[:, 0]@vec(kc)[:, 1])
assert abs(ovl(0.01, -0.02)/(ell(Eg0)*0.03)-1) < 1e-3
# final density of states with a smeared delta
sm = 0.02
dos = quad(lambda k: k*k/(2*np.pi**2)*np.exp(-(h2*k*k/(2*me)-Eg0)**2/(2*sm*sm))
           / np.sqrt(2*np.pi*sm*sm), K0-0.3, K0+0.3, points=[K0])[0]
assert abs(dos/gf(K0)-1) < 1e-3
# alloy strength near |Q| = K from random cubic lattices (statistical error about 1%)
L = 64; kk = 2*np.pi*np.fft.fftfreq(L, Om**(1/3))
Qa = np.sqrt(kk[:, None, None]**2+kk[None, :, None]**2+kk[None, None, :]**2)
sh = abs(Qa-K0) < 0.5
Gs = np.mean([np.mean(abs(np.fft.fftn((rng.random((L, L, L)) < x)-x)[sh])**2)/L**3*Om for _ in range(4)])
assert abs(Gs/Galloy(0)-1) < 0.04
# Froehlich strength reproduces the weak-coupling polaron shift -alphaF*hw
alF = e2*np.sqrt(me/(2*h2*hw))*(1/einf-1/e0)
shift = quad(lambda Q: Q*Q/(2*np.pi**2)*Gfro(Q*Q)/(hw+h2*Q*Q/(2*me)), 1e-9, np.inf)[0]
assert abs(shift/(alF*hw)-1) < 1e-6

# signs and spin sum: second-order amplitude on explicit all-electron determinants
def fermion_sum(k1, k2, kh, kf, dk, ac, av, shw):
    Q = kf-k1-k2-kh; Eg = ee(kf*dk)+shw-ee(k1*dk)-ee(k2*dk)-eh(kh*dk)
    orb = lambda b, k, s: (b,)+tuple(int(t) for t in k)+(s,)
    kof = lambda o: np.array(o[1:4])
    en = lambda d: sum(Eg+ee(kof(o)*dk) if o[0] else -eh(kof(o)*dk) for o in d)
    val = [orb(0, k, s) for k in (-kh, -kh-Q) for s in (0, 1)]
    def act(d, kill, make):
        sg = 1
        for o in kill:
            i = d.index(o); sg *= (-1)**i; d = d[:i]+d[i+1:]
        for o in make:
            if o in d: return None, 0
            i = bisect.bisect(d, o); sg *= (-1)**i; d = d[:i]+(o,)+d[i:]
        return d, sg
    def U(d):
        for o in d:
            n, sg = act(d, [o], [orb(o[0], kof(o)+Q, o[4])])
            if sg: yield n, sg*(ac if o[0] else av)
    def V(d):
        for r, s in itertools.permutations([o for o in d if o[0]], 2):
            for p in val:
                if p[4] == r[4]:
                    q = kof(r)-kof(p)
                    n, sg = act(d, [r, s], [orb(1, kof(s)+q, s[4]), p])
                    if sg: yield n, sg*wv(q*dk)[2]
    tot = 0
    for s1, s2, sv, sf in itertools.product((0, 1), repeat=4):
        i = tuple(sorted([o for o in val if o != orb(0, -kh, sv)]+[orb(1, k1, s1), orb(1, k2, s2)]))
        f = tuple(sorted(val+[orb(1, kf, sf)])); A = 0
        for O1, O2, ph in ((U, V, shw), (V, U, 0)):
            for n, c in O1(i):
                A += sum(c*c_/(en(i)-en(n)-ph) for m, c_ in O2(n) if m == f)
        tot += A*A
    return tot
ki = [np.array(t) for t in ((1, 0, 2), (-1, 2, 0), (2, -3, 1), (5, 7, -6))]
for ac, av, shw in ((-2, 1, 0), (1, 1, hw), (1, 1, -hw)):
    a, b, c, d = [k*0.4 for k in ki]
    D = amp(a, b, c, d, ac, -av, shw)[2]; X = amp(b, a, c, d, ac, -av, shw)[2]
    assert abs(fermion_sum(*ki, 0.4, ac, av, shw)/(4*(D*D+X*X-D*X))-1) < 1e-9

# denominators: bounds, cancellation identity, and poles only above the onset
for shw in (0, hw, -hw):
    k1, k2, kh, kf, E, K = onshell(1500, Eg0, shw); a, b, c, d = dens4(k1, k2, kh, kf, shw)
    assert np.all(a >= (M/me-1)*(Eth-E)-1e-9)
    assert np.all(-np.maximum(np.maximum(b, c), d) >= (1-me/M)*(Eth+shw-E)-1e-9)
    assert np.any(a < 0) and np.any(d > 0)
    assert np.allclose(a+b, h2*dot(k1+kh, kf-k1-k2-kh)/me, atol=1e-10)
k1, k2, kh = thermal(T0); q, qp = k1+kh, k2+kh
assert abs(np.mean(dot(q, qp)**2/(dot(q, q)*dot(qp, qp)))-c2) < 0.003
# direct channel (Monte Carlo noise below 1%)
Th = Eth/(3*kB)
assert abs(dir_lab(Th, Eg0)/dir_com(Th, Eg0)-1) < 0.02
assert abs(dir_com(30, Eg0)/dir_closed(30, Eg0)-1) < 0.01
# cold limit of the assisted channels, including bh = 0 and B = 0
for G, be, bh, shw in ((Galloy, bea, bha, 0), (Galloy, 1, 0, 0), (Galloy, 1, -mu, 0),
                       (Gfro, 1, -1, hw), (Gfro, 1, -1, -hw)):
    assert abs(ind_mc(2, Eg0, G, be, bh, shw)/cold(Eg0, G, be, bh, shw)[0]-1) < 0.01
slope = np.log(ind_mc(2, 3.5, Galloy, bea, bha, 0)/ind_mc(2, 2.5, Galloy, bea, bha, 0))/np.log(1.4)
assert abs(slope+4.5) < 0.02
alloy = lambda T: ind_mc(T, Eg0, Galloy, bea, bha, 0)
emis = lambda T: (bose(T)+1)*ind_mc(T, Eg0, Gfro, 1, -1, hw)
absn = lambda T: bose(T)*ind_mc(T, Eg0, Gfro, 1, -1, -hw)
Cd, Ca, Ce, Cb = dir_com(T0, Eg0), alloy(T0), emis(T0), absn(T0)
C10, C30 = [ind_mc(T0, Eg0, Galloy, bea, bha, 0, np.inf, t) for t in (0.01, 0.03)]
assert abs(C10/Ca-1) < 0.05 and abs(C30/Ca-1) < 0.05
act_E = lambda f: np.log(f(320)/f(280))/(1/(kB*280)-1/(kB*320))
Ad, Aa = act_E(lambda T: dir_com(T, Eg0)), act_E(alloy)
Ap = act_E(lambda T: emis(T)+absn(T))
assert abs(Ad-(Eth-1.5*kB*T0)) < 0.01 and abs(Aa) < 0.15*Eth and abs(Ap) < 0.15*Eth
assert Ca > 100*Cd and Ce > 100*Cd

p = print
p(f"Eg = {Eg0} eV, EP = {EP} eV, me = {me} m0, mh = {mh} m0, T = {T0} K")
p(f"eps_inf = {einf}, eps_0 = {e0}, hw = {hw} eV")
p(f"x = {x}, Omega0 = {Om} nm^3, be = {bea} eV, bh = {bha} eV")
p(f"e^2 = {e2:.4f} eV nm, hbar^2/m0 = {h2:.5f} eV nm^2, hbar = {hb:.4e} eV s")
p(f"kT = {kB*T0:.5f} eV, M = {M:.2f} m0, alpha = {al:.4f}, mu = {mu:.4f}")
p(f"Eth(eeh) = {Eth:.4f} eV, Eth/kT = {Eth/(kB*T0):.3f}, exp(-Eth/kT) = {np.exp(-Eth/(kB*T0)):.3e}")
p(f"Eth(hhe, same band) = {(1-al)*Eg0:.3f} eV")
Kth = np.sqrt(2*M*Eth/h2)
p(f"Kth = {Kth:.3f} 1/nm, qth = {(me+mh)/M*Kth:.3f} 1/nm, K = {K0:.3f} 1/nm")
p(f"l = {ell(Eg0):.4f} nm, g = {gc(Eg0):.4f} eV nm^2, gf(K) = {gf(K0):.4f} 1/(eV nm^3)")
p(f"overlap at K: linear = {ell(Eg0)*K0:.3f}, two-band = {ovl(0.0, K0):.3f}")
p(f"rho = {rho:.4f}, c2 = {c2:.4f}, hole denominator mu*Eg = {mu*Eg0:.3f} eV")
p(f"Froehlich alpha = {alF:.3f}, Bose N = {bose(T0):.4f}")
p(f"direct: closed form = {dir_closed(T0, Eg0):.3e}, Monte Carlo = {Cd:.2e} cm^6/s")
for nm, G, be, bh, shw, w, un in (("alloy", Galloy, bea, bha, 0, 1, ("nm^3", "eV")),
        ("emission", Gfro, 1, -1, hw, bose(T0)+1, ("eV^2 nm^3", "(pure)")),
        ("absorption", Gfro, 1, -1, -hw, bose(T0), ("eV^2 nm^3", "(pure)"))):
    C, K, b, B, br = cold(Eg0, G, be, bh, shw)
    p(f"{nm}: K = {K:.3f} 1/nm, G = {G(K*K):.4e} {un[0]}, gf = {gf(K):.4f} 1/(eV nm^3)")
    p(f"{nm}: b = {b:.3f}, B = {B:.3f} {un[1]}, bracket = {br:.2f} {un[1]}^2")
    p(f"{nm}: C0 = {C:.3e}, with occupation factor {w:.4f}: {C*w:.3e} cm^6/s")
p(f"cutoffs: 0.9 Eth = {0.9*Eth:.3f} eV, 0.9(Eth-hw) = {0.9*(Eth-hw):.3f} eV")
p(f"300 K sub-threshold MC: alloy = {Ca:.2e} cm^6/s")
p(f"300 K sub-threshold MC: emission = {Ce:.2e}, absorption = {Cb:.2e} cm^6/s")
p(f"alloy, no cutoff: eta 10 meV = {C10:.2e}, eta 30 meV = {C30:.2e} cm^6/s")
Ct = Ca+Ce+Cb
p(f"assisted total = {Ct:.2e} cm^6/s = {Ct*1e-12:.2e} m^6/s, assisted/direct = {Ct/Cd:.0f}")
p(f"activation 280-320 K: direct = {Ad:.3f} eV, Eth-1.5kT = {Eth-1.5*kB*T0:.3f} eV")
p(f"activation 280-320 K: alloy = {Aa:.3f} eV, phonon = {Ap:.3f} eV")
p(f"alloy gap exponent dlnC/dlnEg (2 K) = {slope:.2f}")
for Eg in (2.0, 3.0, 4.0):
    p(f"Eg = {Eg} eV: closed-form direct/alloy at 300 K = {dir_closed(T0, Eg)/cold(Eg, Galloy, bea, bha, 0)[0]:.2e}")
Nc = 2*(me*kB*T0/(2*np.pi*h2))**1.5*1e21
p(f"n = p = {dens:.0e} cm^-3, Nc = {Nc:.2e} cm^-3")
p(f"lifetime 1/(C n^2): assisted = {1/(Ct*dens**2):.2e} s, direct = {1/(Cd*dens**2):.2e} s")
p("every check passed")
```

Output:

```
Eg = 3.0 eV, EP = 12.0 eV, me = 0.2 m0, mh = 1.5 m0, T = 300.0 K
eps_inf = 5.0, eps_0 = 10.0, hw = 0.09 eV
x = 0.15, Omega0 = 0.025 nm^3, be = -2.0 eV, bh = -1.0 eV
e^2 = 1.4400 eV nm, hbar^2/m0 = 0.07620 eV nm^2, hbar = 6.5821e-16 eV s
kT = 0.02585 eV, M = 1.90 m0, alpha = 0.1176, mu = 0.1333
Eth(eeh) = 0.3529 eV, Eth/kT = 13.652, exp(-Eth/kT) = 1.177e-06
Eth(hhe, same band) = 2.647 eV
Kth = 4.195 1/nm, qth = 3.754 1/nm, K = 3.968 1/nm
l = 0.2254 nm, g = 0.8157 eV nm^2, gf(K) = 0.5277 1/(eV nm^3)
overlap at K: linear = 0.894, two-band = 0.506
rho = 0.8824, c2 = 0.7590, hole denominator mu*Eg = 0.400 eV
Froehlich alpha = 0.550, Bose N = 0.0317
direct: closed form = 6.009e-34, Monte Carlo = 6.04e-34 cm^6/s
alloy: K = 3.968 1/nm, G = 3.1875e-03 nm^3, gf = 0.5277 1/(eV nm^3)
alloy: b = -2.000, B = -9.500 eV, bracket = 122.20 eV^2
alloy: C0 = 7.675e-31, with occupation factor 1.0000: 7.675e-31 cm^6/s
emission: K = 3.908 1/nm, G = 5.3306e-03 eV^2 nm^3, gf = 0.5197 1/(eV nm^3)
emission: b = 0.970, B = -5.276 (pure), bracket = 22.57 (pure)^2
emission: C0 = 2.407e-31, with occupation factor 1.0317: 2.484e-31 cm^6/s
absorption: K = 4.027 1/nm, G = 5.0201e-03 eV^2 nm^3, gf = 0.5355 1/(eV nm^3)
absorption: b = 1.030, B = -8.317 (pure), bracket = 59.50 (pure)^2
absorption: C0 = 5.800e-31, with occupation factor 0.0317: 1.841e-32 cm^6/s
cutoffs: 0.9 Eth = 0.318 eV, 0.9(Eth-hw) = 0.237 eV
300 K sub-threshold MC: alloy = 9.34e-31 cm^6/s
300 K sub-threshold MC: emission = 3.18e-31, absorption = 3.01e-32 cm^6/s
alloy, no cutoff: eta 10 meV = 9.41e-31, eta 30 meV = 9.35e-31 cm^6/s
assisted total = 1.28e-30 cm^6/s = 1.28e-42 m^6/s, assisted/direct = 2125
activation 280-320 K: direct = 0.314 eV, Eth-1.5kT = 0.314 eV
activation 280-320 K: alloy = 0.005 eV, phonon = 0.017 eV
alloy gap exponent dlnC/dlnEg (2 K) = -4.50
Eg = 2.0 eV: closed-form direct/alloy at 300 K = 3.30e-02
Eg = 3.0 eV: closed-form direct/alloy at 300 K = 7.83e-04
Eg = 4.0 eV: closed-form direct/alloy at 300 K = 1.47e-05
n = p = 5e+17 cm^-3, Nc = 2.24e+18 cm^-3
lifetime 1/(C n^2): assisted = 3.12e-06 s, direct = 6.63e-03 s
every check passed
```
